# CoO scale growth from cobalt tracer diffusion, with and without vacancy correlation

**The problem.** Cobalt oxidizes in air at 1273 K and forms a dense, planar CoO scale. The tracer diffusivity of cobalt in CoO varies with oxygen pressure as

$$D^*(p)=D_1\,(p/p_1)^{1/4},\qquad p_1=1\ \text{atm},\quad D_1=2.5\times10^{-9}\ \text{cm}^2/\text{s}.$$

The oxygen pressure is $p_o=0.21$ atm at the gas side and $p_i=10^{-12}$ atm at the metal side. These are rough typical values. The scaling constant $k$ is defined by $X\,dX/dt=k$, where $X$ is the scale thickness. With $X(0)=0$ this gives $X^2=2kt$; a constant defined by $X^2=k't$ would be twice as large.

Assume local equilibrium throughout the scale, fast reactions at both surfaces, an immobile oxygen lattice, and dilute, non-interacting cobalt vacancies. Pores and grain-boundary paths are absent.

## (a) Which defect gives the quarter power?

**Question.** Show that singly charged cobalt vacancies, balanced by holes, account for the given pressure dependence.

**Answer.** Adding oxygen creates a new oxygen site and, with it, an empty cobalt site. If the vacancy V′ carries one negative charge, a hole h balances it:

$$\tfrac12\mathrm{O_2}\rightleftharpoons \mathrm{O_O}+\mathrm{V'}+\mathrm{h}.$$

Let $x$ be the fraction of cobalt sites that are vacant and $h$ the number of holes per cobalt site. Mass action for dilute defects, with $p$ in atm, gives $xh=Kp^{1/2}$. Neutrality requires $h=x$, so

$$x^2=Kp^{1/2}\quad\Rightarrow\quad x=K^{1/2}p^{1/4}.$$

A cobalt atom can jump when a neighbouring site is vacant, so its diffusivity is proportional to $x$ if the vacancy jump rate does not depend on composition. The given law follows. The observation is consistent with this defect but does not prove it, since a mixture of defects can imitate a single power over a limited pressure range.

## (b) What does a tracer measure?

**Question.** Relate $D^*$ to the diffusivity $D_{\rm Co}$ that governs net cobalt transport, and find the correlation factor $f$.

**Answer.** Let $a$ be the jump length and $w$ the rate at which a vacancy exchanges with one particular neighbour. The cobalt sublattice is face-centred cubic, with 12 neighbours. For $x\ll1$ each vacancy jump is independent of the previous one, so

$$D_v=\tfrac16a^2(12w).$$

A tracer atom jumps at the rate $12wx$, but its jumps are not independent. After a tracer jump $\mathbf r_i$, the vacancy lies directly behind it, at $-\mathbf r_i$, and is well placed to reverse the jump. For $n$ jumps,

$$\langle R^2\rangle=na^2+2\sum_{i<j}\langle\mathbf r_i\cdot\mathbf r_j\rangle .$$

The crystal has a twofold axis along the jump direction, so the mean of the next jump has no transverse part: it equals $C\mathbf r_i$, where $C$ is the mean cosine between successive jumps. Each jump resets the vacancy to the position behind the tracer, so the mean $m$ jumps later is $C^m\mathbf r_i$. A fresh vacancy arrives from a random direction and adds nothing to the mean. For large $n$,

$$f\equiv\frac{\langle R^2\rangle}{na^2}=1+2\sum_{m=1}^{\infty}C^m=1+\frac{2C}{1-C}=\frac{1+C}{1-C}.$$

Hence

$$D^*=\tfrac16a^2(12wx)f=f\,xD_v .$$

Net transport is carried by the vacancies. Their walk does not depend on which cobalt atom they exchange with, so it contains no factor $f$:

$$D_{\rm Co}=xD_v=\frac{D^*}{f}.$$

To find $C$, put the tracer at the origin and measure lengths in half cube edges, so that jumps have the form $(\pm1,\pm1,0)$. Let $u(\mathbf s)$ be the mean $x$-component of the next tracer jump when the vacancy starts at $\mathbf s$. One vacancy step gives

$$12\,u(\mathbf s)=\sum_{\mathbf s'\neq0}u(\mathbf s')+
\begin{cases}s_x,&\mathbf s\text{ adjacent to the tracer}\\0,&\text{otherwise,}\end{cases}$$

where $\mathbf s'$ runs over the neighbours of $\mathbf s$. The last term describes exchange with the tracer, which then moves to $\mathbf s$. After the tracer jump $(1,1,0)$ the vacancy is at $(-1,-1,0)$. Since $u$ is odd, the next jump has mean $x$- and $y$-components $-u(1,1,0)$. Projecting on the first jump and dividing by its squared length, 2, gives $C=-u(1,1,0)$.

Immediate reversal alone has probability $1/12$ and would give $C=-1/12$ and $f=11/13\approx0.846$. Later returns strengthen the correlation. Solving the linear equations on a cube of half-width 19, with vacancies lost at its boundary, gives $C=-0.12265$ and

$$f=\frac{1-0.12265}{1+0.12265}=0.7815 .$$

Half-width 9 gives 0.781787 and half-width 19 gives 0.781494. Taking the boundary error to fall as the inverse cube of (half-width + 1), extrapolation shifts the latter by $-4.2\times10^{-5}$, to $f=0.78145$. An independent random-walk simulation, with one vacancy in a periodic crystal of 864 sites, gives $0.7823\pm0.0025$ from the mean-square displacement of the atoms.

## (c) What is the scaling constant?

**Question.** Derive $k$ from the motion of vacancies and holes, keeping the electric field. Discuss the limit of nearly equal surface pressures.

**Answer.** Let $z$ run from the metal ($z=0$) to the gas ($z=X$), and let $c$ be the number of cobalt sites per volume. Write $\varepsilon=eE/k_BT$ for the scaled field, and a prime on $x$ for $d/dz$. Vacancies carry charge $-e$ and holes $+e$. With $h=x$, their fluxes are

$$J_V=-cD_v(x'+x\varepsilon),\qquad J_h=-cD_h(x'-x\varepsilon).$$

No external current flows, so $J_V=J_h=J$. Dividing each equation by its diffusivity and adding removes the field:

$$J\left(\frac1{D_v}+\frac1{D_h}\right)=-2cx'
\quad\Rightarrow\quad
J=-2cD_vt_hx',\qquad t_h=\frac{D_h}{D_h+D_v}.$$

Vacancies are more numerous at the gas side and flow inward, so cobalt flows outward with $J_{\rm Co}=-J$. When holes are much faster than vacancies, $t_h\to1$. The field then points outward: it restrains the holes and drives the negative vacancies inward, doubling their diffusive flux.

In a quasi-steady scale the flux is uniform, so $x$ varies linearly and $x'=(x_o-x_i)/X$. To leading order in $x$, growth by $dX$ consumes $c\,dX$ cobalt atoms per area. Thus $c\,dX/dt=J_{\rm Co}$, and for $t_h=1$

$$k=X\frac{dX}{dt}=2D_v(x_o-x_i).$$

Substituting $xD_v=D^*/f$ at each surface gives the prediction:

$$\boxed{k=\frac2f\left[D^*(p_o)-D^*(p_i)\right]}$$

The same result can be put in Wagner's form. From $x\propto p^{1/4}$, $dx=\tfrac14x\,d\ln p$, so

$$k=\int 2D_v\,dx=\frac12\int_{p_i}^{p_o}\frac{D^*(p)}{f}\,d\ln p .$$

If $p_i$ approaches $p_o$, the integrand is nearly constant and $k\to[D^*(p_o)/2f]\ln(p_o/p_i)$, which vanishes with the driving force. If $p_i\ll p_o$, as here, the metal-side term nearly drops out and $k\approx2D^*(p_o)/f$.

As a consistency check, the simulated tracer diffusivity, $0.7823\,xD_v$, was inserted into the boxed formula. The ratio to the flux from a numerical solution of the two transport equations is 1.0011 with $f$ and 0.7823 without it. This checks the factor 2 and the value of $f$. That net transport itself contains no $f$ is built into the transport equations and rests on the argument in part (b).

## (d) How thick is the scale after 20 h?

**Question.** Evaluate $k$, the thickness after 20 h, the time to reach 100 µm, and the oxygen pressure at mid-scale.

**Answer.** The surface diffusivities are

$$D^*(p_o)=2.5\times10^{-9}(0.21)^{1/4}=1.692\times10^{-9}\ \text{cm}^2/\text{s},$$

$$D^*(p_i)=2.5\times10^{-9}(10^{-12})^{1/4}=2.5\times10^{-12}\ \text{cm}^2/\text{s}.$$

The second is 0.15 % of the first. Therefore

$$k=\frac{2(1.692-0.0025)\times10^{-9}}{0.78145}
=4.32\times10^{-9}\ \text{cm}^2/\text{s},$$

or $4.32\times10^{-13}$ m²/s. The thickness after 20 h is $X=\sqrt{2kt}\approx250$ µm, and the time to reach 100 µm is $X^2/2k=3.21$ h.

Because $x$ is linear in position, its mid-scale value is $(x_o+x_i)/2$. Since $p\propto x^4$,

$$p_{\rm mid}=\frac{p_o}{16}\left[1+\left(\frac{p_i}{p_o}\right)^{1/4}\right]^4=0.0132\ \text{atm}.$$

Half the thickness thus spans a factor of about 16 in pressure. The remaining ten decades or so lie in the inner half.

## (e) What error follows from omitting $f$?

**Question.** Set $f=1$ while keeping the same tracer data. Find the errors relative to the predictions with $f$.

**Answer.** Let a hat mark the prediction without correlation. Since $k\propto1/f$, $X\propto\sqrt k$ at fixed time, and $t\propto1/k$ at fixed thickness,

$$\frac{\hat k}{k}=f,\qquad
\frac{\hat X}{X}=\sqrt f,\qquad
\frac{\hat t}{t}=\frac1f .$$

- The constant falls to $3.38\times10^{-9}$ cm²/s, an error of $-21.9\,\%$.
- The thickness after 20 h falls to 221 µm, an error of $-11.6\,\%$.
- The time to 100 µm rises to 4.11 h, an error of $+28.0\,\%$.

These percentages do not depend on $D_1$ or on the two pressures. Multiplying by $f$ instead of dividing gives $\hat k/k=f^2$, an error of $-38.9\,\%$. If $D_{\rm Co}=xD_v$ itself has been obtained from net cobalt transport, it needs no division by $f$. It must not be confused with the chemical diffusivity, which multiplies the vacancy gradient and equals $2D_v$ for singly charged vacancies and fast holes.

## (f) What if the vacancies have another charge?

**Question.** Extend the result to other vacancy charges and to an effective exponent $m$, for fast holes.

**Answer.** For a vacancy of charge $-qe$, mass action reads $x_qh^q=K_qp^{1/2}$. Differentiating its logarithm,

$$d\ln x_q=\tfrac12d\ln p-q\,d\ln h .$$

Fast holes are almost in equilibrium, so their drift balances their diffusion: $\varepsilon=d\ln h/dz$. The vacancy flux becomes

$$J_q=-cD_vx_q\left(\frac{d\ln x_q}{dz}+q\varepsilon\right)
=-\frac12cD_vx_q\frac{d\ln p}{dz}.$$

The charge has cancelled. Summing over charge states with the same $D_v$ and $f$ recovers Wagner's integral with the total $D^*$. For $D^*\propto p^m$,

$$k=\frac{1}{2mf}\left[D^*(p_o)-D^*(p_i)\right].$$

If all vacancies are doubly charged, neutrality gives $h=2x$, hence $x^3\propto p^{1/2}$, $m=1/6$ and a prefactor $3/f$. The relative error from omitting $f$ is unchanged. An exponent of 0.30 instead of 0.25, with the gas-side $D^*$ held fixed, changes $k$ by $-16.6\,\%$: the diffusivity then falls faster with decreasing oxygen pressure, which reduces Wagner's integral.

## (g) How far can the prediction be trusted?

**Question.** Size the main neglected effects and compare the model with a real CoO scale.

**Answer.** Take a rough vacancy fraction of 0.01 at 1 atm and a rough hole mobility of 0.1 cm²/Vs. Then $D_v=D_1/(0.01f)=3.2\times10^{-7}$ cm²/s, while the Einstein relation gives $D_h=1.1\times10^{-2}$ cm²/s. Finite hole mobility therefore lowers $k$ by $1-t_h\approx0.003\,\%$.

The quasi-steady approximation neglects the filling of the growing scale with vacancies. Let $\tilde D=2D_v$ and $X=2\lambda\sqrt{\tilde Dt}$, so that $k=2\lambda^2\tilde D$. The diffusion equation is solved by $x=x_i+A\,\mathrm{erf}(z/2\sqrt{\tilde Dt})$, with $A=(x_o-x_i)/\mathrm{erf}\,\lambda$. New oxide contains $(1-x_o)c$ cobalt atoms per volume, so the surface balance $(1-x_o)\,dX/dt=\tilde Dx'(X)$ becomes

$$(1-x_o)\sqrt\pi\,\lambda e^{\lambda^2}\mathrm{erf}\,\lambda=x_o-x_i .$$

For small $\lambda$ the left side is $(1-x_o)\,2\lambda^2(1+\tfrac23\lambda^2)$. Take $x_i\ll x_o$ and $2\lambda^2\approx x_o$ in the small terms. The smaller cobalt content of the new oxide then raises $k$ by the fraction $x_o$, while the filling of the scale lowers it by $x_o/3$, a net rise of $2x_o/3$. At $x_o=0.0068$ this is 0.45 %. The dilute flux equations drop other terms of the same order in $x$: a drifting vacancy needs an occupied neighbour, so its drift goes as $x(1-x)$, and the cobalt density is $c(1-x)$. Putting $c(1-x)$ into Wagner's flux lowers $k$ by about $x_o/2$ and leaves a net rise near 0.1 %. Only the size of these corrections, a few tenths of a percent, is meaningful. Coulomb interactions between the defects are a much larger departure from the ideal model. At this vacancy fraction, with as many holes, the mean defect spacing is about 1.1 nm, where the interaction energy is about $0.9\,k_BT$ for a static relative permittivity near 13. The non-interacting model is therefore an idealization here. Wagner's integral with a measured $D^*(p)$ includes the effect of interactions on the driving force, but not their effect on $f$.

Oxygen diffusion, if its diffusivity $D_{\rm O}$ were constant across the scale, would add $\tfrac12D_{\rm O}\ln(p_o/p_i)$ to $k$. An addition of 1 % requires $D_{\rm O}=3.3\times10^{-12}$ cm²/s; reported oxygen diffusivities in CoO at this temperature lie well below that. Temperature matters more: with a rough activation energy of 1.5 eV and fixed surface pressures, a rise of 10 K increases $k$ by about 11 %.

The chosen parameters lie in the usual range for CoO near 1273 K, and a growth constant of a few $10^{-9}$ cm²/s has the right rough size for cobalt in air. The assumption most open to doubt is the single quarter power: near air pressure the effective exponent in real CoO tends to lie somewhat above 0.25, while towards the metal side doubly charged vacancies gain weight and it falls towards $1/6$. The metal-side diffusivity and the mid-scale pressure in part (d) are therefore values of the model, not of real CoO. With the gas-side $D^*$ fixed, an exponent of 0.30 throughout the scale would change $k$ by about $-17\,\%$, as in part (f). If it applied only over the first decade of pressure below the gas-side value, with 0.25 beyond, the change would be about $-8\,\%$. Vacancy interactions can also alter $f$ itself, while pores, grain boundaries or a Co₃O₄ layer, which forms at lower temperatures in air, require a different transport model.

The correlation correction is thus a known factor within this model, but comparable in size to uncertainties in the input. Agreement with a measured $k$ to within 20 % would not by itself show that correlation had been treated correctly.

## Computed values

```
INPUTS (rough typical values)
temperature                        1273 K
tracer diffusivity at 1 atm        2.50e-09 cm2/s
oxygen pressure, gas side          0.21 atm
oxygen pressure, metal side        1.0e-12 atm
vacancy fraction at 1 atm          0.010
hole mobility                      0.10 cm2/(V s)
activation energy                  1.50 eV
oxidation time                     20 h
CORRELATION FACTOR AND EXPONENTS
mean cosine, largest cluster       -0.12265
f, cluster half-width 9            0.781787
f, cluster half-width 19           0.781494
f, extrapolated                    0.78145
shift on extrapolation             -4.2e-05
f, Monte Carlo                     0.7823
Monte Carlo standard error         0.0025
exponent, singly charged vacancy   0.25000
exponent, doubly charged vacancy   0.16667
PREDICTION
tracer diffusivity, gas side       1.692e-09 cm2/s
tracer diffusivity, metal side     2.500e-12 cm2/s
k with f                           4.325e-09 cm2/s
k with f, SI                       4.325e-13 m2/s
k without f                        3.380e-09 cm2/s
thickness with f                   249.6 um
thickness without f                220.6 um
time to 100 um with f              3.21 h
time to 100 um without f           4.11 h
oxygen pressure at mid-scale       0.0132 atm
ERROR FROM OMITTING f
error of k                         -21.9 %
error of thickness                 -11.6 %
error of time                      28.0 %
error of k if multiplied by f      -38.9 %
TEST BY DRIFT-DIFFUSION (ratio to its flux)
Monte Carlo tracer value, with f   1.0011
Monte Carlo tracer value, no f     0.7823
slow holes (Dh = 3 Dv), Wagner     1.000000
NEGLECTED OR UNCERTAIN EFFECTS
metal-side term / gas-side term    0.15 %
vacancy diffusivity                3.20e-07 cm2/s
hole diffusivity                   1.10e-02 cm2/s
loss of k by finite hole mobility  0.0029 %
vacancy fraction, gas side         0.00677
moving-boundary change of k        0.45 %
change of k for exponent 0.30      -16.6 %
change of k for +10 K              11.2 %
oxygen diffusivity adding 1 % to k 3.3e-12 cm2/s
```
